Logarithmic Autocorrelation from Relaxation Times Distributed as 1/τ, part 2

A stationary fluctuation is a sum over many independent two-state fluctuators. Its autocorrelation is C(t) = σ²ρ(t), where σ² is the variance. A fluctuator with mean occupation f has covariance f(1 − f)e^(−t/τ), where 1/τ is the sum of its two rates. The variance is spread evenly over ln τ between the cutoffs τ₁ and τ₂, so its share per relaxation time is p(τ) = 1/(Lτ), with L = ln(τ₂/τ₁). The theorem then gives

ρ(t) = [E₁(t/τ₂) − E₁(t/τ₁)]/L ≈ [ln(τ₂/t) − γ]/L for τ₁ ≪ t ≪ τ₂.

Here γ = 0.577216, E₁(x) = ∫ₓ^∞ (e^(−u)/u) du and Ein(x) = ∫₀ˣ ((1 − e^(−u))/u) du. Towards τ₂, the leading remainder omitted from the last bracket is t/τ₂. The logarithm is negative beyond t = τ₂e^(−γ) ≈ 0.56 τ₂.

**Lemma 2.** E₁(x) = −γ − ln x + Ein(x).

**Theorem, part (c).** dC/d(ln t) = −(σ²/L) [e^(−t/τ₂) − e^(−t/τ₁)].

For a general variance share g(s) per unit of s = ln τ,

−dρ/d(ln t) = ∫ g(s) K(ln t − s) ds,  K(w) = e^w exp(−e^w).  (2)

The one-sided spectrum at frequency f_r, with ω = 2πf_r, is

S(f_r) = [4σ²/(Lω)] [arctan(ωτ₂) − arctan(ωτ₁)],

and S ≈ σ²/(L f_r) for 1/τ₂ ≪ ω ≪ 1/τ₁.

### Proposition: a tunnelling model that gives 1/τ

Consider electron traps in the oxide at depth z from the silicon, with 0 < z < d. The tunnelling mass is m. The assumptions are as follows.

**B1.** Traps are independent and uniformly distributed in depth. Their density N_t per volume and energy is constant over several kT around the Fermi level.

**B2.** Electrons are exchanged elastically with the silicon through a barrier of constant height φ above the electron energy.

**B3.** The exchange rate follows the squared silicon wave function at the trap, as in the golden rule with a matrix element that otherwise does not depend on depth.

Then p(τ) = 1/(Lτ) with L = 2κd and κ = √(2mφ) in atomic units, and the number N of trapped electrons has the variance

σ_N² = N_t A d kT,

where A is the gate area.

*Proof.* With energy measured from that of the electron, the wave function in the barrier obeys −ψ″/(2m) + φψ = 0. Its decaying solution is e^(−κz), with κ² = 2mφ. By B3 the rate is proportional to e^(−2κz), so

τ(z) = τ₁ e^(2κz),

where τ₁ is the time at z = 0.

Capture requires a filled silicon state and emission an empty one. With Γ = 1/τ(z), the rates are Γf and Γ(1 − f), where f is the Fermi function at the trap energy. Their sum is Γ, so the relaxation time depends on depth and not on energy. Every depth then contributes the same variance, and the variance share per depth is 1/d. Changing variable with dτ/dz = 2κτ,

p(τ) = (1/d)/(2κτ) = 1/(2κd τ) = 1/(Lτ).

For the total variance, put y = (E − E_F)/kT and f = 1/(e^y + 1). Then df/dy = −e^y/(e^y + 1)² = −f(1 − f), and

∫ f(1 − f) dE = kT ∫ (−df/dy) dy = kT(1 − 0) = kT.

Multiplying by N_t A d gives σ_N². ∎

The ratio σ_N²/L = N_t A kT/(2κ) does not contain d. Within the window, the logarithmic slope and the 1/f spectrum are therefore independent of where the trap layer ends. The value of C(t) does depend on it, through ln τ₂.

### Worked example

The example is an n-channel silicon transistor at 300 K, where kT = 0.02585 eV. The other parameters are rough typical values: an SiO₂ thickness of 10 nm, a trap layer of d = 2 nm, φ = 3.1 eV, m = 0.5 electron masses, τ₁ = 10⁻¹⁰ s, N_t = 10¹⁷ cm⁻³ eV⁻¹, A = 100 μm² and an oxide field of 1 MV/cm. The field is used only in estimating neglected effects.

The decay constant is κ = 0.3375 per bohr = 6.378 nm⁻¹. Hence

L = 2 × 6.378 × 2 = 25.51,

τ₂ = 10⁻¹⁰ s × e^(25.513) = 12.0 s.

Two nanometres of depth span 11.1 decades of time. The predicted loss of ρ per decade is ln 10/L = 0.0903.

| t (s) | ρ, full formula | ρ, logarithm |
|---|---|---|
| 10⁻⁹ | 0.887 | 0.887 |
| 10⁻⁶ | 0.616 | 0.616 |
| 10⁻³ | 0.346 | 0.346 |
| 0.1 | 0.165 | 0.165 |
| 1 | 0.0781 | 0.0749 |
| 10 | 0.0115 | −0.0154 |
| 100 | 1.04 × 10⁻⁶ | −0.106 |

From 1 μs to 1 ms the loss is 0.6164 − 0.3456 = 0.271, which is three times 0.0903. At 1 s the difference between the columns is 0.0032. The leading remainder predicts (t/τ₂)/L = (1/12.03)/25.51 = 0.0033. At 10 s the logarithm is already negative, as it must be beyond 0.56 τ₂.

At 1 ms the depth for which τ = t is 1.264 nm. Traps deeper than this mostly keep their memory. The constant γ moves the equivalent sharp boundary deeper by γ/(2κ) = 0.045 nm, and

(2 − 1.264 − 0.045)/2 = 0.346,

in agreement with the table.

The variance of the trapped-electron number is

σ_N² = 10¹⁷ × 10⁻⁶ × (2 × 10⁻⁷) × 0.02585 = 517,

with area in cm² and depth in cm. If all the charge is counted as lying at the interface, one electron shifts the flat-band voltage by q/(A C_ox), where q is the elementary charge and C_ox the oxide capacitance per area. For C_ox = 0.3453 μF/cm² this step is 0.464 μV. The rms noise and the window value of the spectrum at 1 Hz are

σ_V = 0.464 μV × √517 = 10.55 μV,

S_V = (10.55 μV)²/(25.51 × 1 Hz) = 4.36 μV²/Hz.

The full arctangent formula gives 4.33 μV²/Hz. The small reduction comes from the long-time cutoff.

### Corrections for the same device

Each correction below is applied alone, with the other parameters held fixed. Unless stated otherwise, they refer to ρ(1 ms) = 0.346.

**Barrier tilt.** A field of 1 MV/cm lowers the barrier by 0.1 eV per nanometre. The exponent 2κz is replaced by the integral of 2√(2m(φ − Fz′)) over z′ from 0 to z, where F is the fall in electron energy per length. The exponent alone shortens τ₂ from 12.0 s to 7.9 s. The squared wave function in a tilted barrier also carries a factor 1/κ(z), which brings τ₂ to 7.7 s. Either way ρ(1 ms) falls to 0.338. The distribution is also no longer exactly 1/τ, because the local decay constant falls with depth. At 2 nm it is √(2.9/3.1) = 0.967 of its interface value.

**Exchange with the gate.** For a trap at 2 nm, the tunnelling exponent towards the gate makes that rate smaller than the exchange rate with the silicon by 28.9 decades, if the two prefactors are equal. The gate can be ignored here.

**Depth of the charge.** A charge at depth z acts on the gate voltage through the remaining oxide thickness, so its voltage step is multiplied by 1 − z/t_ox, where t_ox is the oxide thickness. The squared factor multiplies the voltage variance by 0.813 and the covariance at 1 ms by 0.698. The normalized voltage correlation at 1 ms is therefore

0.3456 × 0.698/0.813 = 0.297.

The depth weight matters more at later times because the surviving traps are the deeper ones. The voltage decay is thus only roughly logarithmic, even though the number decay follows the theorem: the loss of the normalized voltage correlation per decade falls from about 0.10 at 10 ns to 0.076 at 0.1 s. The same weight lowers S_V at 1 Hz from 4.33 to 3.0 μV²/Hz.

**Spin.** If an empty trap can accept either spin but holds one electron, capture is twice as fast. The total rate is 2Γf + Γ(1 − f) = Γ(1 + f), between Γ and 2Γ. Doubling every rate would replace t by 2t and, inside the window, lower ρ by ln 2/L = 0.027. This is the largest possible drop. The actual drop is the mean of ln(1 + f)/L weighted by the variance of each trap; that mean of ln(1 + f) equals 1 − ln 2, which gives 0.012. The mean occupation becomes 2f/(1 + f) = 1/(1 + e^y/2). That is a Fermi function displaced in energy, so the total variance remains N_t A d kT.

**Finite number of traps.** Let the traps of different devices be placed at random with the same mean density. The covariance C_N(t) of the trapped number then has mean σ_N²ρ(t). For a Poisson distribution of traps, the variance of a sum is the mean sum of the squared terms:

Var C_N(t) = N_t A ∫ [f(1 − f)]² dE ∫ e^(−2t/τ(z)) dz.

Using f as the variable, the energy integral is kT∫₀¹ f(1 − f) df = kT/6. The depth integral is dρ(2t). The relative scatter is therefore

√[ρ(2t)/(6σ_N²)]/ρ(t) = 2.9 % at 1 ms.

A test with 400 random sets of traps agreed with the predicted mean within 0.8 % and with this scatter within 15 % of its value. At fixed trap density σ_N² is proportional to area. A gate of 0.01 μm² would have σ_N² = 0.05, so a typical device would have no active trap or very few. The logarithm then describes the average over many devices and not a single one.

**Thermally activated exchange.** Let each rate be multiplied by e^(−B/kT), with barriers B spread evenly from 0 to W, independently of depth. Write b = B/kT. A factor e^b in τ has the same effect as replacing t by t e^(−b), so ρ must be averaged over b. As long as t e^(−b) stays inside the window for every b, the logarithm gains the mean of b:

ρ(t) → ρ(t) + W/(2kT L).

For W = 0.2 eV the gain is 0.2/(2 × 0.02585 × 25.51) = 0.152, and ρ(1 ms) becomes 0.497. The loss per decade remains 0.090.

For W = 0.5 eV, b reaches 19.3 and some shifted times fall below τ₁. The result is ρ(1 ms) = 0.716, with a loss per decade of 0.078 at that time. This loss is not constant: it is 0.046 at 1 μs and 0.087 at 10 ms, so the decay is not logarithmic over that range. The smaller slope follows from part (c) of the theorem. The slope is multiplied by the average of 1 − exp(−t e^(−b)/τ₁) over b. With u = t e^(−b)/τ₁ and du = −u db, this average is [Ein(t/τ₁) − Ein(t e^(−19.34)/τ₁)]/19.34. By Lemma 2 the first term is ln(t/τ₁) + γ, since E₁(t/τ₁) is negligible, and the second term is only 0.04. The average is therefore approximately

[ln(t/τ₁) + γ]/19.34 = (16.12 + 0.58)/19.34 = 0.86,

and 0.86 × 0.0903 = 0.078.

**States available in the silicon.** Elastic exchange needs a silicon state at the trap energy, and there is none in the energy gap below the lowest subband of the inversion layer. If the inversion charge alone produced the oxide field, its density would be 2.16 × 10¹² cm⁻². Putting all of it in the lowest subband, with two valleys of mass 0.19, places the Fermi level 0.0096 eV below the subband edge E₀. The integral of f(1 − f) above that edge is kT f(E₀), so the reachable share of the variance is f(E₀) = 0.41. This is an upper estimate, since depletion charge and higher subbands would both lower the Fermi level relative to the edge. The margin is large. A self-consistent Schrödinger–Poisson solution for (100) silicon at 300 K and the same oxide field, with depletion charge between 10¹¹ and 10¹² cm⁻², puts less than half of the electrons in the lowest subband and the Fermi level 0.04 to 0.05 eV below E₀, so that f(E₀) is 0.12 to 0.15.

With strictly elastic exchange and no spin degeneracy of the trap, σ_V would thus be at most 10.55 μV × √0.409 = 6.7 μV, and near 4 μV for the self-consistent share. For a trap that accepts either spin, the upper estimate of the share is 2f(E₀)/(1 + f(E₀)) = 0.58. Under B2, taken to give every trap the same barrier, the normalized ρ(t) would not change, because the restriction acts on energy and the relaxation time depends only on depth. The values in the worked example assume that inelastic steps let the remaining traps take part with the same distribution of times.

### The model beside a real device

The barrier, tunnelling mass and trap density are of the order used for SiO₂ on silicon. The field is far below the breakdown field of good thin oxide, which is roughly 10 MV/cm. A 10 nm oxide is thick for a modern logic transistor, though reasonable for a device that carries higher voltage. The value of ρ(1 ms) is sensitive to τ₁, to the depth of the trap layer and to the decay constant, which are only rough estimates here. A tunnelling mass of 0.42 or 0.3 in place of 0.5 gives 0.29 or 0.16, and a two-band dispersion κ² = 2mφ(1 − φ/E_g), with m = 0.5 and an oxide gap E_g = 9 eV, gives 0.19. A layer of 1.5 nm or 3 nm in place of 2 nm gives 0.13 or 0.56. Making τ₁ ten times longer at fixed d shifts the whole distribution by one decade and raises ρ(1 ms) by 0.09.

Two assumptions that real oxides can break are elastic exchange and a uniform trap density. Capture in an oxide trap generally involves relaxation of the surrounding lattice and can be thermally activated. In the estimates above, a spread of activation energies moved ρ(1 ms) from 0.35 to 0.50 or 0.72, far more than the barrier tilt did. A trap density falling with depth as e^(−z/λ), with λ = 1 nm, would instead lower it to 0.16. The tunnelling proposition is therefore one sufficient route to a 1/τ distribution. A logarithmic autocorrelation does not by itself identify tunnelling, since by equation (2) any mechanism that spreads the variance evenly over ln τ gives the same decay.

Values computed for the example and the checks

```
Temperature: 300 K, kT = 0.02585 eV
Oxide thickness: 10.0 nm, trap layer: 2.0 nm
Barrier: 3.1 eV, tunnelling mass: 0.5 m_e
Trap density: 1.0e+17 1/(cm3 eV)
Gate area: 100 um2, oxide field: 1.0 MV/cm
Relative permittivity of oxide: 3.9
kappa: 0.3375 1/bohr = 6.378 1/nm
Shortest time tau1: 1.0e-10 s
Longest time tau2: 12.03 s
L = ln(tau2/tau1): 25.513, decades: 11.08
Euler constant from integrals: 0.577216
Loss of rho per decade, ln10/L: 0.0903
t (s), rho exact, rho logarithmic:
  1e-09  8.871e-01  +0.88712
  1e-06  6.164e-01  +0.61637
  1e-03  3.456e-01  +0.34562
  1e-01  1.654e-01  +0.16512
  1e+00  7.806e-02  +0.07487
  1e+01  1.151e-02  -0.01538
  1e+02  1.042e-06  -0.10563
rho at 1 ms: 0.34562
Depth with tau = 1 ms: 1.264 nm
Trap-number variance N: 517.0
Oxide capacitance: 0.3453 uF/cm2
Flat-band step per electron: 0.4640 uV
Flat-band rms noise: 10.55 uV
S at 1 Hz, full formula: 4.326 uV2/Hz
S at 1 Hz, sigma^2/(L f): 4.363 uV2/Hz
Neglected effects:
tau2 with tilted barrier: 7.93 s
rho at 1 ms with tilted barrier: 0.33847
log10(gate rate/channel rate) at 2 nm: -28.9
Depth-weight factor on C_V at t=0: 0.813
Depth-weight factor on C_V at 1 ms: 0.698
Spin, largest drop of rho: 0.0272
Sample scatter of C at 1 ms: 2.93 %
Thermal barriers 0 to 0.2 eV, at 1 ms:
  rho 0.4972, loss per decade 0.0902
Thermal barriers 0 to 0.5 eV, at 1 ms:
  rho 0.7160, loss per decade 0.0777
Inversion sheet density, at most: 2.16e+12 1/cm2
Fermi level minus subband edge: -0.0096 eV
Elastically reachable share, at most: 0.409
```
